# Single-photon positron annihilation on K electrons compared with two-photon annihilation: a numerical check

```python
"""
Single-photon annihilation of a positron on the two K electrons of an atom.
Result under test (leading order in zeta = Z*alpha, units m = hbar = c = 1):
  sigma1 = 4 pi Z^5 alpha^4 r_e^2 G(g),
  G = [g^2 + 2g/3 + 4/3 - (g+2) ln(g+p)/p] / [p (g+1)^2],
and sigma1/(Z sigma2) = zeta^4 R(g), sigma2 = two-photon value per electron.
g: positron energy, p: its momentum, w = g+1: total photon energy,
x: cosine of the angle between photon and positron, q: momentum from nucleus.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import gamma as gamma_function

pi = np.pi
identity2 = np.eye(2)
zero2 = np.zeros((2, 2))
sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
gamma0 = np.block([[identity2, zero2], [zero2, -identity2]]).astype(complex)
gammas = np.array([np.block([[zero2, s], [-s, zero2]]) for s in sigma])
rest_spinors = np.vstack([identity2, zero2]).astype(complex)


def slash(energy, momentum):
    return energy * gamma0 - np.tensordot(momentum, gammas, axes=1)


def momentum_of(g):
    return np.sqrt(g * g - 1)


def positron_bars(g):
    """Adjoint positron spinors: negative-energy states of momentum -p."""
    p_vector = np.array([0, 0, momentum_of(g)])
    hamiltonian = gamma0 @ (np.eye(4) - np.tensordot(p_vector, gammas, axes=1))
    energies, states = np.linalg.eigh(hamiltonian)
    assert np.allclose(energies[:2], -g)
    return states[:, :2].conj().T @ gamma0


def polarizations(direction):
    first = np.cross([0, 1, 0], direction)
    return [first / np.linalg.norm(first), np.array([0.0, 1.0, 0.0])]


def bound_components(zeta, q):
    """Fourier transform of both parts of the Dirac-Coulomb 1s spinor."""
    s = np.sqrt(1 - zeta**2)
    small_ratio = zeta / (1 + s)
    norm = np.sqrt((2 * zeta)**(2 * s + 1)
                   / (4 * pi * (1 + small_ratio**2) * gamma_function(2 * s + 1)))

    def radial(n):
        return gamma_function(n + 1) / (zeta - 1j * q)**(n + 1)

    large = 4 * pi * norm * radial(s).imag / q
    small = 4 * pi * norm * small_ratio * (radial(s - 1).imag / q**2
                                          - radial(s).real / q)
    return large, small


def leading_tail(zeta, q):
    return 8 * pi * zeta * np.sqrt(zeta**3 / pi) / q**4


def one_photon_angular(g, x, zeta, positron_scattering=True):
    """d sigma1/d Omega divided by alpha, from the matrix amplitude."""
    p, w = momentum_of(g), g + 1
    n = np.array([np.sqrt(1 - x * x), 0, x])
    q_vector = w * n - np.array([0, 0, p])
    q = np.linalg.norm(q_vector)
    large, small = bound_components(zeta, q)
    sigma_q = np.tensordot(q_vector / q, sigma, axes=1)
    tail = np.vstack([large * identity2, small * sigma_q])
    potential = -4 * pi * zeta / q**2
    origin = np.sqrt(zeta**3 / pi) * rest_spinors
    propagator = np.linalg.inv(slash(-g, -w * n) - np.eye(4))
    bars = positron_bars(g)
    total = 0.0
    for e in polarizations(n):
        vertex = slash(0, e)
        vector = vertex @ tail
        if positron_scattering:
            vector = vector + potential * gamma0 @ propagator @ vertex @ origin
        total += np.sum(abs(bars @ vector)**2)
    return g / p * w / (4 * pi) * total


nodes, weights = np.polynomial.legendre.leggauss(48)


def one_photon_numeric(g, zeta, positron_scattering=True):
    values = [one_photon_angular(g, x, zeta, positron_scattering) for x in nodes]
    return 2 * pi * np.dot(weights, values)


def two_photon_numeric(g):
    """sigma2/r_e^2 from the matrix amplitude, electron free and at rest."""
    p, w = momentum_of(g), g + 1
    bars = positron_bars(g)
    result = 0.0
    for x, weight in zip(nodes, weights):
        n1 = np.array([np.sqrt(1 - x * x), 0, x])
        w1 = w / (w - p * x)
        w2 = w - w1
        k1 = w1 * n1
        k2 = np.array([0, 0, p]) - k1
        assert abs(np.linalg.norm(k2) - w2) < 1e-10 * w
        prop1 = np.linalg.inv(slash(1 - w1, -k1) - np.eye(4))
        prop2 = np.linalg.inv(slash(1 - w2, -k2) - np.eye(4))
        total = 0.0
        for e1 in polarizations(n1):
            for e2 in polarizations(k2 / w2):
                a, b = slash(0, e1), slash(0, e2)
                matrix = b @ prop1 @ a + a @ prop2 @ b
                total += np.sum(abs(bars @ matrix @ rest_spinors)**2)
        phase_space = w1**2 * w2 / (w - p * x) / (4 * pi**2)
        couplings = (4 * pi)**2 / (4 * w1 * w2)
        result += weight * 2 * pi * phase_space * couplings * total / 4
    return g / p * result / 2


def angular_formula(g, x):
    p, w = momentum_of(g), g + 1
    d = g - p * x
    return p * (1 - x * x) * (w * (w + 1) * d - 2) / (w**3 * d**4)


def one_photon_formula(g):
    p = momentum_of(g)
    bracket = g*g + 2*g/3 + 4/3 - (g + 2) * np.arccosh(g) / p
    return 4 * pi * bracket / (p * (g + 1)**2)


def two_photon_formula(g):
    p = momentum_of(g)
    return pi / (g + 1) * ((g*g + 4*g + 1) * np.arccosh(g) / p**2 - (g + 3) / p)


def ratio_function(g):
    return one_photon_formula(g) / two_photon_formula(g)


# Kinematics: the missing momentum exceeds mc at every energy and angle.
for g in (1.001, 1.5, 2.0, 10.0, 1000.0):
    p, w = momentum_of(g), g + 1
    x = np.linspace(-1, 1, 401)
    q = np.hypot(w * np.sqrt(1 - x * x), w * x - p)
    assert q.min() > 1
    assert np.allclose(q**2, 2 * w * (g - p * x), rtol=1e-8)

# Tail of the bound state: corrections are of relative order zeta.
tiny = 1e-5
for q in (1.0, 2.0, 5.0):
    large, small = bound_components(tiny, q)
    assert abs(large / leading_tail(tiny, q) - 1) < 1e-3
    assert abs(small / large - q / 2) < 1e-3 * q

# Probability of momentum above mc from a numerical Fourier transform.
zeta_test = 0.1
t_nodes, t_weights = np.polynomial.legendre.leggauss(12)
probability = 0.0
for t, weight in zip((t_nodes + 1) / 2, t_weights / 2):
    q = 1 / t
    sine_integral = quad(lambda r: r * np.exp(-zeta_test * r), 0, np.inf,
                         weight='sin', wvar=q, epsabs=1e-9, limlst=300)[0]
    wave = 4 * pi / q * np.sqrt(zeta_test**3 / pi) * sine_integral
    probability += weight * q**4 * wave**2 / (2 * pi**2)
tail_estimate = 32 * zeta_test**5 / (5 * pi)
# The neglected relative term is of order zeta^2, with coefficient below 4.
assert abs(probability / tail_estimate - 1) < 4 * zeta_test**2

# Angular law, total cross sections and the fifth power of Z.
for g in (1.2, 2.0, 5.0):
    for x in (-0.7, 0.1, 0.8):
        numeric = one_photon_angular(g, x, tiny) / tiny**5
        assert abs(numeric / angular_formula(g, x) - 1) < 1e-3
    numeric = one_photon_numeric(g, tiny) / tiny**5
    assert abs(numeric / one_photon_formula(g) - 1) < 1e-3
    assert abs(two_photon_numeric(g) / two_photon_formula(g) - 1) < 1e-6
power = np.log2(one_photon_numeric(2.0, 2 * tiny) / one_photon_numeric(2.0, tiny))
assert abs(power - 5) < 1e-3

# Slow and fast limits of the ratio.
slow = np.sqrt(1 + 0.01**2)
slow_coefficient = ratio_function(slow) / (1 - 1 / slow**2)
assert abs(slow_coefficient - 4 / 3) < 1e-3
fast = 1e6
assert abs(ratio_function(fast) * (np.log(2 * fast) - 1) / 4 - 1) < 1e-4

# Worked example: copper atom, positron kinetic energy equal to mc^2.
# sigma1 here is the leading-order value. Exact unscreened Dirac-Coulomb states
# give only about 0.37 of it, and the ratio to sigma2 falls by the same factor.
Z, mass_number, g = 29, 63, 2.0
alpha = const.fine_structure
zeta = Z * alpha
mc2_keV = const.m_e * const.c**2 / const.e / 1e3
r_e = const.physical_constants['classical electron radius'][0]
re2_barn = r_e**2 / 1e-28
p, w = momentum_of(g), g + 1
beta = p / g
q_min, q_max = w - p, w + p
nucleus_mc2_keV = mass_number * const.atomic_mass * const.c**2 / const.e / 1e3
recoil_eV = [1e3 * (q * mc2_keV)**2 / (2 * nucleus_mc2_keV)
             for q in (q_min, q_max)]
sigma1 = Z**5 * alpha**4 * re2_barn * one_photon_formula(g)
sigma2 = Z * re2_barn * two_photon_formula(g)
electron_only = (one_photon_numeric(g, tiny, False)
                 / one_photon_numeric(g, tiny))
peak = minimize_scalar(lambda x: -angular_formula(g, x), bounds=(-1, 1),
                       method='bounded')
best = minimize_scalar(lambda y: -ratio_function(np.exp(y)), bounds=(0.1, 6),
                       method='bounded')

print(f"Z of copper: {Z}; mass number used: {mass_number}")
print(f"Z alpha: {zeta:.4f}")
print(f"(Z alpha)^4: {zeta**4:.4e}")
print(f"electron rest energy: {mc2_keV:.2f} keV")
print(f"positron gamma: {g:.1f}; beta: {beta:.4f}; p/(mc): {p:.4f}")
print(f"positron kinetic energy: {(g - 1) * mc2_keV:.2f} keV")
print(f"photon energy, K binding neglected: {w * mc2_keV:.1f} keV")
print(f"smallest momentum transfer: {q_min:.4f} mc")
print(f"largest momentum transfer: {q_max:.4f} mc")
print(f"nuclear recoil energy, smallest: {recoil_eV[0]:.2f} eV")
print(f"nuclear recoil energy, largest: {recoil_eV[1]:.2f} eV")
print(f"tail probability 32(Z alpha)^5/(5 pi): {32*zeta**5/(5*pi):.3e}")
print(f"r_e^2: {re2_barn:.5f} barn")
print(f"Z^5 alpha^4: {Z**5 * alpha**4:.5f}")
print(f"Z^5 alpha^4 r_e^2: {1e3*Z**5*alpha**4*re2_barn:.3f} millibarn")
print(f"G at gamma=2: {one_photon_formula(g)/(4*pi):.5f}")
print(f"sigma1/(Z^5 alpha^4 r_e^2): {one_photon_formula(g):.4f}")
print(f"sigma2 per electron/r_e^2: {two_photon_formula(g):.4f}")
print(f"leading-order one-photon cross section per atom: {1e3*sigma1:.2f} millibarn")
print(f"two-photon cross section per atom: {sigma2:.3f} barn")
print(f"leading-order one-photon/two-photon ratio: {sigma1/sigma2:.3e}")
print(f"R at gamma=2: {ratio_function(g):.4f}")
print(f"angle of strongest emission: {np.degrees(np.arccos(peak.x)):.1f} degrees")
print(f"sigma1 without positron scattering/full (depends on photon gauge): {electron_only:.3f}")
print(f"numerical power of Z: {power:.5f}")
print(f"numerical slow-limit R/beta^2: {slow_coefficient:.4f}")
for label, q in (("smallest", q_min), ("largest", q_max)):
    large, small = bound_components(zeta, q)
    lead = leading_tail(zeta, q)
    print(f"Cu 1s tail/leading form, {label} q, large part: {large/lead:.3f}")
    print(f"Cu 1s tail/leading form, {label} q, small part: "
          f"{small/(lead*q/2):.3f}")
print(f"Z alpha/beta for the example: {zeta/beta:.3f}")
for kinetic_keV in (50, 100, 200, 500, 1000, 5000, 50000):
    energy = 1 + kinetic_keV / mc2_keV
    print(f"R at kinetic energy {kinetic_keV} keV: {ratio_function(energy):.4f}")
print(f"largest R: {-best.fun:.4f} at gamma {np.exp(best.x):.2f}")
print("all tests passed")
```

Output:

```
Z of copper: 29; mass number used: 63
Z alpha: 0.2116
(Z alpha)^4: 2.0056e-03
electron rest energy: 511.00 keV
positron gamma: 2.0; beta: 0.8660; p/(mc): 1.7321
positron kinetic energy: 511.00 keV
photon energy, K binding neglected: 1533.0 keV
smallest momentum transfer: 1.2679 mc
largest momentum transfer: 4.7321 mc
nuclear recoil energy, smallest: 3.58 eV
nuclear recoil energy, largest: 49.82 eV
tail probability 32(Z alpha)^5/(5 pi): 8.647e-04
r_e^2: 0.07941 barn
Z^5 alpha^4: 0.05816
Z^5 alpha^4 r_e^2: 4.619 millibarn
G at gamma=2: 0.23256
sigma1/(Z^5 alpha^4 r_e^2): 2.9225
sigma2 per electron/r_e^2: 2.9532
leading-order one-photon cross section per atom: 13.50 millibarn
two-photon cross section per atom: 6.801 barn
leading-order one-photon/two-photon ratio: 1.985e-03
R at gamma=2: 0.9896
angle of strongest emission: 26.0 degrees
sigma1 without positron scattering/full (depends on photon gauge): 1.287
numerical power of Z: 4.99998
numerical slow-limit R/beta^2: 1.3333
Cu 1s tail/leading form, smallest q, large part: 1.066
Cu 1s tail/leading form, smallest q, small part: 0.991
Cu 1s tail/leading form, largest q, large part: 1.465
Cu 1s tail/leading form, largest q, small part: 1.079
Z alpha/beta for the example: 0.244
R at kinetic energy 50 keV: 0.2246
R at kinetic energy 100 keV: 0.3939
R at kinetic energy 200 keV: 0.6312
R at kinetic energy 500 keV: 0.9819
R at kinetic energy 1000 keV: 1.1903
R at kinetic energy 5000 keV: 1.2824
R at kinetic energy 50000 keV: 0.8913
largest R: 1.3128 at gamma 6.57
all tests passed
```
